# Speed of a bonding front limited by gas squeeze-out

**Claim.** Two identical wafers bond along a straight front that advances steadily at speed $U$. With work of adhesion $2\gamma$, gas viscosity $\eta$, mean free path $\Lambda$ and bending stiffness $B$ of one wafer,

$$U=C\,\frac{(2\gamma)^{5/4}\Lambda^{1/2}}{\eta B^{1/4}},\qquad B=\frac{Et^3}{12(1-\nu^2)},$$

where $C$ is a pure number set by the treatment of gaps near $\Lambda$. For gaps large against $\Lambda$, the profile is $h\propto x^{5/3}$.

## Common setting and conventions

- $x$ is the distance from the contact edge into the open gap, in a frame that moves with the front. The front advances toward $+x$.
- $h(x)$ is the full gap. By symmetry each wafer is deflected by $h/2$.
- $p(x)$ is the gas pressure above the ambient pressure $P$. The outer wafer faces are at $P$.
- $2\gamma$ is the energy released per unit bonded area, both surfaces together.
- $E$, $\nu$, $t$ are Young's modulus, Poisson's ratio and thickness of one wafer.
- Primes are derivatives with respect to $x$. Forces, energies and flows are per unit length of front.

Premises: linear thin-plate bending, small slopes, no inertia, no gravity, constant gas density, constant $\eta$ and $\Lambda$.

**Plates.** The gas loads each wafer, so $B(h/2)''''=p$, or

$$p=\tfrac12 Bh''''.$$

**Gas volume.** With $q$ the volume flow toward $+x$ in the laboratory frame, continuity is $\partial_t h+\partial_x q=0$. A steady front has $\partial_t h=-Uh'$. Hence $q'=Uh'$. No gas crosses the contact edge, where $h=0$, so

$$q=Uh.$$

The two routes differ in the flow law, in the use of $2\gamma$, and in how $\Lambda$ enters.

## Route A: dissipation balance with a cut-off

**A1. Profile.** Take flow without slip between the plates:

$$q=-\frac{h^3}{12\eta}p'.$$

With $q=Uh$,

$$p'=-\frac{12\eta U}{h^2},\qquad h'''''=-\frac{24\eta U}{Bh^2}.$$

Try $h=Ax^n$. Equal powers on both sides require $n-5=-2n$, so $n=5/3$. The fifth derivative brings the factor

$$\tfrac53\cdot\tfrac23\cdot\left(-\tfrac13\right)\left(-\tfrac43\right)\left(-\tfrac73\right)=-\tfrac{280}{243}.$$

The signs agree, and

$$A^3=\frac{729}{35}\frac{\eta U}{B},\qquad h=9\left(\frac{\eta U}{35B}\right)^{1/3}x^{5/3}.$$

The pressure is $p=\frac{20}{81}BAx^{-7/3}$. It is positive and falls away from the edge, so it drives gas outward.

**A2. Viscous loss.** The dissipated power beyond a section $x$ is $\int_x^\infty(-p')q\,ds$. Divide by $U$ to obtain the loss per unit area of front advance:

$$D(x)=12\eta U\int_x^\infty\frac{ds}{h(s)}=\frac{18\eta U}{A}x^{-2/3}.$$

Eliminate $\eta U=35BA^3/729$:

$$D(x)=\tfrac{70}{81}BA^2x^{-2/3}.$$

**A3. Where this energy comes from.** Since $D(x)=-\int_x^\infty p'h\,ds$, integrate by parts and insert $p=\frac12Bh''''$:

$$D(x)=\left[ph-\tfrac12Bh'h'''+\tfrac14Bh''^2\right]_x.$$

The term $ph$ is work done by the gas. The other two are the work of shear force and bending moment, less the bending energy left behind by the moving section. Their values in units of $BA^2x^{-2/3}$ are $\frac{20}{81}$, $\frac{25}{81}$ and $\frac{25}{81}$, which add to $\frac{70}{81}$. All three vanish as $x\to\infty$. So the far field supplies no energy, and the loss beyond $x$ is fed through the section at $x$ from the side of the contact edge.

**A4. Cut-off.** Place the cut-off $x_c$ where $h(x_c)=\Lambda$. Use the power law for $x\ge x_c$ and assign no viscous loss to smaller gaps. The adhesion energy then pays for the loss beyond $x_c$:

$$2\gamma=\tfrac{70}{81}BA^2x_c^{-2/3},\qquad Ax_c^{5/3}=\Lambda.$$

Eliminating $A$ gives the cut-off distance

$$x_c=\left(\frac{70B\Lambda^2}{81\,(2\gamma)}\right)^{1/4}.$$

**A5. Speed.** Alternatively, eliminate $x_c=(\Lambda/A)^{3/5}$ from the loss in A2:

$$2\gamma=18\eta U\,A^{-3/5}\Lambda^{-2/5}
=18(\eta U)^{4/5}\left(\frac{35B}{729}\right)^{1/5}\Lambda^{-2/5}.$$

Raise to the power $5/4$ and solve:

$$U=C_A\frac{(2\gamma)^{5/4}\Lambda^{1/2}}{\eta B^{1/4}},\qquad
C_A=18^{-5/4}\left(\frac{729}{35}\right)^{1/4}.$$

Numerically $C_A=$ 0.0576. A cut-off at $h=s\Lambda$, with $s$ a fixed number, multiplies $C_A$ by $s^{1/2}$ and leaves the exponents unchanged.

## Route B: slip flow, edge curvature and scaling

This route has no cut-off and no dissipation integral. It solves for the speed as the condition under which a plate profile can join the contact edge to the far field.

**B1. Flow with slip.** Let $z$ run across the gap. The gas velocity obeys $\eta\,d^2u/dz^2=p'$. Take a slip length equal to $\Lambda$ at both walls: $u=\Lambda\,du/dz$ at $z=0$ and $u=-\Lambda\,du/dz$ at $z=h$. Then

$$u=-\frac{p'}{2\eta}\left[z(h-z)+\Lambda h\right],\qquad
q=-\frac{p'}{12\eta}\left(h^3+6\Lambda h^2\right).$$

With $q=Uh$ and $p=\frac12Bh''''$,

$$h'''''=-\frac{24\eta U}{B\,h(h+6\Lambda)}.$$

**B2. Curvature at the edge.** Let the contact edge sit at $x=a$, with $h(a)=h'(a)=0$. At frozen gas pressure the energy is

$$F=\int_a\left(\tfrac14Bh''^2-ph\right)dx-2\gamma a.$$

The factor $\frac14$ is the bending energy of two plates, each with curvature $h''/2$. Shift the edge by $\delta a$. Contact at the new edge requires $\delta h(a)=0$ and $\delta h'(a)=-h''(a)\,\delta a$. The moved limit contributes $-\frac14Bh''^2\delta a$, and the boundary term of the partial integration contributes $+\frac12Bh''^2\delta a$. The bulk terms vanish by the plate equation. Therefore

$$\delta F=\left(\tfrac14Bh''(a)^2-2\gamma\right)\delta a.$$

With the edge itself in equilibrium, $\delta F=0$. Set $a=0$ and call the edge curvature of the gap $\kappa$:

$$\kappa=h''(0)=2\left(\frac{2\gamma}{B}\right)^{1/2}.$$

The slip flow is compatible with a finite $\kappa$. Near the edge $h\simeq\kappa x^2/2$, so $p\simeq4\eta U/(\Lambda\kappa x)$. Then $h'''$ grows as $\ln x$, $h''$ stays finite, and the product $h'h'''$ tends to zero.

**B3. Scaling.** Measure the gap in $\Lambda$ and the distance in $L$:

$$h=\Lambda H(X),\qquad x=LX,\qquad L=\left(\frac{\Lambda}{\kappa}\right)^{1/2}.$$

From here on, primes on $H$ are derivatives with respect to $X$. The problem becomes

$$H'''''=-\frac{N}{H(H+6)},\qquad N=\frac{24\eta UL^5}{B\Lambda^3},$$

$$H(0)=H'(0)=0,\qquad H''(0)=1,\qquad H''\to0\ \text{as}\ X\to\infty.$$

The last condition says that no bending moment is applied far away. Gas, wafer and adhesion now enter through the one number $N$.

**B4. Far field.** For $H\gg6$ the equation tends to $H'''''=-N/H^2$. A power law balances both sides for $H=\alpha X^{5/3}$ with $\alpha^3=243N/280$. This gives the profile $h\propto x^{5/3}$.

**B5. Why $N$ is fixed.** Add a small term $\varepsilon X^m$ to the far field. To first order in $\varepsilon$,

$$m(m-1)(m-2)(m-3)(m-4)=\frac{2N}{\alpha^3}=\frac{560}{243}.$$

The roots are $2/3$, 0.127, 4.08 and a complex pair with real part 2.56. Three of the five exponents have a real part above 2, so their curvature grows with $X$. The condition $H''\to0$ removes these three terms. Together with the three edge conditions this makes six conditions for six unknowns: five integration constants and $N$. The count thus selects isolated values of $N$. That a solution exists is a premise of this route.

**B6. Speed.** Solve the definition of $N$ for $U$ and insert $L$ and $\kappa$:

$$U=\frac{NB\Lambda^{1/2}\kappa^{5/2}}{24\eta}
=C_B\frac{(2\gamma)^{5/4}\Lambda^{1/2}}{\eta B^{1/4}},\qquad C_B=\frac{\sqrt2}{6}N.$$

This is the law of Route A with another expression for the prefactor.

**B7. Bound on the prefactor.** In the far field $H''$, $H'''$ and $H''''$ vanish. Three integrations from infinity give

$$H''(X)=\frac N2\int_X^\infty\frac{(s-X)^2}{H(s)\,[H(s)+6]}\,ds.$$

The right side decreases with $X$, so $H''<1$ and $H<X^2/2$ for $X>0$. At $X=0$ the left side is 1. Replace $H$ by the larger $s^2/2$ in the denominator:

$$1>\frac N2\int_0^\infty\frac{ds}{s^2/4+3}=\frac{\pi N}{2\sqrt3}.$$

Hence $N<2\sqrt3/\pi$ and

$$C_B<\frac{\sqrt6}{3\pi},$$

which is 0.260. The value of $C_A$ lies below this bound.

## Hydrogen against carbon dioxide

Define the mean free path through the viscosity:

$$\Lambda=\frac{\eta}{P}\left(\frac{\pi k_BT}{2m_g}\right)^{1/2},$$

with $m_g$ the molecular mass. Insert it into the speed law:

$$U\propto\frac{(2\gamma)^{5/4}}{B^{1/4}}\,\frac{1}{(\eta P)^{1/2}}\left(\frac{k_BT}{m_g}\right)^{1/4}.$$

For the same wafers, adhesion, temperature and pressure,

$$\frac{U_{\mathrm{H_2}}}{U_{\mathrm{CO_2}}}=\left(\frac{\eta_{\mathrm{CO_2}}}{\eta_{\mathrm{H_2}}}\right)^{1/2}\left(\frac{m_{\mathrm{CO_2}}}{m_{\mathrm{H_2}}}\right)^{1/4}.$$

The prefactor $C$ cancels, so both routes give this ratio.

**Model case.** Conditions: $T=$ 300 K, $P=$ 10000 Pa. Molecular masses: 2.016 amu and 44.01 amu. Assumed viscosities: 9 × 10⁻⁶ Pa s for the hydrogen model and 15 × 10⁻⁶ Pa s for the carbon dioxide model. Assumed wafers: $E=$ 150 GPa, $\nu=$ 0.25, $t=$ 0.1 mm. Assumed work of adhesion: $2\gamma=$ 0.001 J/m². The stiffness is $B=$ 0.0133 N m.

Route A gives:

| Model gas | $\Lambda$ (nm) | $x_c$ (mm) | $p(x_c)$ (Pa) | $U$ (mm/s) |
|---|---|---|---|---|
| H₂ | 1250 | 2.06 | 228 | 3.75 |
| CO₂ | 448 | 1.23 | 638 | 1.34 |

The speed ratio is 2.79. The lighter model gas has the lower viscosity and the longer mean free path, and both raise $U$.

The pressure column follows from A1 and A4:

$$p(x_c)=\frac27\,\frac{2\gamma}{\Lambda}.$$

In both model gases it is below a tenth of $P$, in line with constant gas density for $x\ge x_c$. The cut-off distance exceeds ten wafer thicknesses, in line with thin-plate bending.

## What each route assumes

**Both routes**

- A straight, steady front between two identical, initially flat wafers that are free to bend.
- Linear thin-plate bending, small slopes, viscous flow along the gap without inertia.
- Constant gas density, viscosity and mean free path.
- No energy supplied from far away.

**Route A**

- Flow without slip down to $h=\Lambda$.
- The $x^{5/3}$ profile down to the same gap.
- No viscous loss at smaller gaps.
- The whole of $2\gamma$ is spent on viscous loss beyond the cut-off.

The number $C_A$ belongs to this sharp cut-off.

**Route B**

- The linear slip law, with slip length $\Lambda$, at every gap down to contact.
- Equilibrium of the contact edge, which fixes its curvature.
- A solution of the scaled problem that joins the edge to the $X^{5/3}$ far field.
- Constant gas density up to the edge. Since $p\propto1/x$ there, $p$ exceeds $P$ close enough to the edge, so this premise is an idealisation of the edge region.

If the scaled problem has more than one admissible $N$, each gives the same exponents with its own prefactor.